# The BRST charge and cohomology of the free photon field, part 2

We seek the one-particle cohomology of the BRST charge $Q$ of the free photon field $A_\mu$, for any real gauge parameter $\xi$. The other fields are the Nakanishi-Lautrup field $B$ and the independent odd ghost $c$ and antighost $\bar c$, of ghost number $+1$ and $-1$. All fields are Hermitian.

Hartree atomic units are used, with speed of light $c_0=137.036$, $x^0=c_0t$, metric $\mathrm{diag}(+,-,-,-)$, a dot for $\partial_0$ and a periodic box of volume $V$. $H$ generates translations in $x^0$, $\dot\phi=i[H,\phi]$, and the energy is $c_0H$. The bracket $[X,Y\}$ is the anticommutator when both entries are odd, otherwise the commutator.

The field equations give $\partial\cdot A=-\xi B$ and

$$\Box B=0,\qquad \Box A_\mu=(1-\xi)\,\partial_\mu B .\tag{7}$$

The charge, Hermitian with $Q^2=0$ in an indefinite inner product, is

$$Q=\int d^3x\,\big(B\,\dot c-c\,\dot B\big).\tag{10}$$

With $F_{\mu\nu}=\partial_\mu A_\nu-\partial_\nu A_\mu$ and $\pi^j=F_{0j}$,

$$[A_j(\mathbf x),\pi^l(\mathbf y)]=i\delta_{jl}\,\delta^3(\mathbf x-\mathbf y),\qquad [A_0(\mathbf x),B(\mathbf y)]=i\,\delta^3(\mathbf x-\mathbf y),\tag{12}$$

$$\mathcal H=\tfrac12\pi^j\pi^j+\pi^j\partial_jA_0+\tfrac14F_{jl}F_{jl}-\partial_jB\,A_j-\tfrac\xi2B^2-i\dot{\bar c}\,\dot c-i\,\partial_j\bar c\,\partial_jc .\tag{13}$$

$$\dot B=\partial_j\pi^j ,\tag{14}$$

$$\{\bar c(\mathbf x),\dot c(\mathbf y)\}=\delta^3(\mathbf x-\mathbf y),\qquad\{c(\mathbf x),\dot{\bar c}(\mathbf y)\}=-\delta^3(\mathbf x-\mathbf y).\tag{15}$$

For $\mathbf k\neq0$ put $\kappa=|\mathbf k|=\omega/c_0$ and $\mathbf n=\mathbf k/\kappa$; $\boldsymbol\epsilon_1,\boldsymbol\epsilon_2,\mathbf n$ is a real right-handed orthonormal triad. The modes are

$$k^\mu=\kappa(1,\mathbf n),\qquad\bar k^\mu=\kappa(1,-\mathbf n),\qquad\epsilon^{\mu}_\lambda=(0,\boldsymbol\epsilon_\lambda),\qquad u=e^{-ik\cdot x},\qquad N=(2\kappa V)^{-1/2},\tag{18}$$

$$B=\sum_{\mathbf k}N\kappa\,(b\,u+b^\dagger u^*),\qquad c=\sum_{\mathbf k}N(c_{\mathbf k}u+c^\dagger_{\mathbf k}u^*),\qquad\bar c=\sum_{\mathbf k}N(\bar c_{\mathbf k}u+\bar c^{\,\dagger}_{\mathbf k}u^*).\tag{19}$$

$$A_\mu=\sum_{\mathbf k}N\Big\{\sum_\lambda\epsilon_{\lambda\mu}a_\lambda u+(\tilde a+\varrho b)\frac{\partial_\mu u}{\kappa}-\frac i2\frac{\bar k_\mu}{\kappa}\,b\,u+\frac i2(1-\xi)\,b\,\partial_\mu(x^0u)+\text{h.c.}\Big\}.\tag{20}$$

At $x^0=0$ the coefficient of $Nu$ in $A_0$ is $-i\tilde a-i(\varrho+\xi/2)b$, in $n^jA_j$ it is $i\tilde a+i(\varrho-\tfrac12)b$, and in $\pi^j$ it is $i\kappa\sum_\lambda\epsilon^j_\lambda a_\lambda-\kappa n^jb$. The first two coefficients of $b$ coincide when

$$\varrho=\frac{1-\xi}4,\qquad\text{and both equal }-i\sigma,\qquad\sigma=\frac{1+\xi}4 .\tag{21}$$

### Brackets of the mode operators

Let $\hat\phi(\mathbf k)=V^{-1/2}\int d^3x\,e^{-i\mathbf k\cdot\mathbf x}\phi$ at $x^0=0$, so that a bracket $r\,\delta^3(\mathbf x-\mathbf y)$ of two Hermitian fields becomes $[\hat\phi(\mathbf k),\hat\chi(\mathbf k')^\dagger\}=r\,\delta_{\mathbf k\mathbf k'}$. Put $\nu=\sqrt{2\kappa}$, $\hat A_L=n^j\hat A_j$, $\hat\pi_L=n^j\hat\pi^j$, and let a prime mark an operator belonging to $-\mathbf k$. Each $\hat\phi(\mathbf k)$ receives the coefficient of $u$ at $\mathbf k$ and the conjugate of the coefficient at $-\mathbf k$. In the longitudinal components the second piece has an extra minus sign, because the unit vector of the mode $-\mathbf k$ is $-\mathbf n$; forgetting this sign spoils all that follows. Thus

$$\nu\hat B=\kappa(b+b'^\dagger),\qquad\nu\hat\pi_L=-\kappa(b-b'^\dagger),$$

$$\nu\hat A_0=-i\tilde a-i\sigma b+i\tilde a'^\dagger+i\sigma b'^\dagger,\qquad\nu\hat A_L=i\tilde a-i\sigma b+i\tilde a'^\dagger-i\sigma b'^\dagger .\tag{22}$$

Sums and differences invert these relations; for instance $\nu(\hat A_L-\hat A_0)=2i\tilde a-2i\sigma b'^\dagger$ and $\nu(\hat A_L+\hat A_0)=2i\tilde a'^\dagger-2i\sigma b$:

$$b=\frac{\nu}{2\kappa}(\hat B-\hat\pi_L),\qquad b'^\dagger=\frac\nu{2\kappa}(\hat B+\hat\pi_L),$$

$$\tilde a=-\frac{i\nu}2(\hat A_L-\hat A_0)+\sigma b'^\dagger,\qquad\tilde a'^\dagger=-\frac{i\nu}2(\hat A_L+\hat A_0)+\sigma b .\tag{23}$$

The canonical brackets are $[\hat A_0,\hat B^\dagger]=[\hat A_L,\hat\pi_L^\dagger]=i$ and $[\hat B,\hat A_0^\dagger]=[\hat\pi_L,\hat A_L^\dagger]=-i$, and $\nu^2/2\kappa=1$. Since $b$, $b'$ and their conjugates contain only $\hat B$ and $\hat\pi_L$, they all commute. Next,

$$[\tilde a,b^\dagger]=-\tfrac i2[\hat A_L-\hat A_0,\hat B^\dagger-\hat\pi_L^\dagger]=-\tfrac i2(-i-i)=-1,\qquad[\tilde a,b']=-\tfrac i2[\hat A_L-\hat A_0,\hat B^\dagger+\hat\pi_L^\dagger]=-\tfrac i2(i-i)=0 .$$

In $[\tilde a,\tilde a^\dagger]$ the $\hat A$ parts commute with each other, and the two cross terms are $\sigma$ times the commutator just found to vanish and its conjugate, so $[\tilde a,\tilde a^\dagger]=0$. Any other choice $\varrho\to\varrho+\delta$ would replace $\tilde a$ by $\tilde a-\delta b$, whose commutator with its conjugate is $2\delta$; this is the reason for (21). Finally

$$[\tilde a,\tilde a']=-\tfrac i2\sigma[\hat A_L-\hat A_0,\hat B^\dagger-\hat\pi_L^\dagger]+\tfrac i2\sigma[\hat B+\hat\pi_L,\hat A_L^\dagger+\hat A_0^\dagger]=-\tfrac i2\sigma(-2i)+\tfrac i2\sigma(-2i)=0 .$$

For the transverse modes take the same two vectors $\boldsymbol\epsilon_\lambda$ at $\mathbf k$ and $-\mathbf k$ in this computation; another choice at $-\mathbf k$ mixes $a'_1,a'_2$ by an orthogonal matrix and changes no bracket. With $\hat A_\lambda=\epsilon^j_\lambda\hat A_j$ and $\hat\pi_\lambda=\epsilon_\lambda^j\hat\pi^j$, $\nu\hat A_\lambda=-(a_\lambda+a_\lambda'^\dagger)$ and $\nu\hat\pi_\lambda=i\kappa(a_\lambda-a'^\dagger_\lambda)$, so $a_\lambda=-\tfrac\nu2(\hat A_\lambda+i\hat\pi_\lambda/\kappa)$ and $a'_\lambda=-\tfrac\nu2(\hat A^\dagger_\lambda+i\hat\pi^\dagger_\lambda/\kappa)$. With $\nu^2/4=\kappa/2$,

$$[a_\lambda,a_\lambda^\dagger]=\tfrac\kappa2\Big(\frac{(-i)(i)}\kappa+\frac{(i)(-i)}\kappa\Big)=1,\qquad[a_\lambda,a'_\lambda]=\tfrac\kappa2\Big(\frac{(i)(i)}\kappa+\frac{(i)(-i)}{\kappa}\Big)=0 .$$

For the ghosts, $\nu\hat c=c_{\mathbf k}+c'^\dagger_{\mathbf k}$ and $\nu\hat{\dot c}=-i\kappa(c_{\mathbf k}-c'^\dagger_{\mathbf k})$ give $c_{\mathbf k}=\tfrac\nu2(\hat c+i\hat{\dot c}/\kappa)$, and likewise for $\bar c$. By (15),

$$\{c_{\mathbf k},\bar c_{\mathbf k}^{\,\dagger}\}=\tfrac\kappa2\Big(\frac{(-i)(-1)}\kappa+\frac{(i)(1)}\kappa\Big)=i,\qquad\{c_{\mathbf k},\bar c_{-\mathbf k}\}=\tfrac\kappa2\Big(\frac{(i)(-1)}{\kappa}+\frac{(i)(1)}\kappa\Big)=0 .$$

Collecting, the only non-zero brackets, all diagonal in $\mathbf k$, are

$$[a_\lambda,a^\dagger_{\lambda'}]=\delta_{\lambda\lambda'},\qquad[\tilde a,b^\dagger]=[b,\tilde a^\dagger]=-1,\qquad\{c,\bar c^{\,\dagger}\}=i,\qquad\{\bar c,c^\dagger\}=-i .\tag{24}$$

They do not depend on $\xi$. From here on $c$ and $\bar c$ next to other mode operators mean $c_{\mathbf k}$ and $\bar c_{\mathbf k}$.

### $Q$ and $H$ in terms of modes

For Hermitian fields $\int d^3x\,\phi\chi=\sum_{\mathbf k}\hat\phi^\dagger\hat\chi$. By (14) and (22), $\nu\hat{\dot B}=i\kappa\nu\hat\pi_L=-i\kappa^2(b-b'^\dagger)$. The contribution of one $\mathbf k$ to (10) is

$$\hat B^\dagger\hat{\dot c}-\hat{\dot B}^\dagger\hat c=-\frac{i\kappa}2\Big[(b^\dagger+b')(c-c'^\dagger)+(b^\dagger-b')(c+c'^\dagger)\Big]=-i\kappa\,(b^\dagger c-c'^\dagger b').$$

The terms $b^\dagger c'^\dagger$ and $b'c$ have cancelled. Relabelling $-\mathbf k\to\mathbf k$ in the last term,

$$Q=i\sum_{\mathbf k}\kappa\,(c^\dagger b-b^\dagger c).\tag{25}$$

The Hamiltonian is fixed by the time evolution. In (20), $\partial_\mu(x^0u)=\delta^0_\mu u+x^0\partial_\mu u$. The first piece is already present at $x^0=0$; the second has the form of the $\tilde a$ term. The field at time $x^0$ therefore has the form of the field at time zero with $\tilde a(x^0)=[\tilde a+\tfrac i2(1-\xi)\kappa x^0b]\,e^{-i\kappa x^0}$, all other operators acquiring only the phase $e^{-i\kappa x^0}$. Differentiating at zero,

$$[H,\tilde a]=-\kappa\tilde a+\eta\kappa\,b,\qquad\eta=\frac{1-\xi}2,\qquad[H,z]=-\kappa z\quad\text{for }z=a_\lambda,b,c,\bar c .\tag{26}$$

These are reproduced by

$$H=\sum_{\mathbf k}\kappa\Big[\sum_\lambda a_\lambda^\dagger a_\lambda-\tilde a^\dagger b-b^\dagger\tilde a+\eta\,b^\dagger b+i\,(c^\dagger\bar c-\bar c^{\,\dagger}c)\Big].\tag{27}$$

Indeed (24) gives $[b^\dagger,\tilde a]=[\tilde a^\dagger,b]=+1$, so $[-b^\dagger\tilde a,\tilde a]=-\tilde a$, $[\eta b^\dagger b,\tilde a]=\eta b$, $[-\tilde a^\dagger b,b]=-b$ and $[b^\dagger b,b]=0$; for the ghosts $[-i\bar c^{\,\dagger}c,c]=i\{\bar c^{\,\dagger},c\}c=-c$ and $[ic^\dagger\bar c,\bar c]=-i\{c^\dagger,\bar c\}\bar c=-\bar c$. The difference between (27) and the integral of (13) is quadratic and commutes with every mode operator. The matrix of brackets (24) is invertible, so such a difference is a constant, which is dropped.

The vacuum is defined by $z|0\rangle=0$ for all six annihilators, with $\langle0|0\rangle=1$. By (25), $Q|0\rangle=0$. The one-particle space at $\mathbf k$ is spanned by $a_1^\dagger,a_2^\dagger,\tilde a^\dagger,b^\dagger,c^\dagger,\bar c^{\,\dagger}$ acting on $|0\rangle$. Five of these are eigenstates of $H$ with eigenvalue $\kappa$. The sixth is not, unless $\xi=1$:

$$H\,\tilde a^\dagger|0\rangle=\kappa\,\tilde a^\dagger|0\rangle-\eta\kappa\,b^\dagger|0\rangle ,\tag{28}$$

from $-\tilde a^\dagger[b,\tilde a^\dagger]=\tilde a^\dagger$ and $\eta b^\dagger[b,\tilde a^\dagger]=-\eta b^\dagger$. For $\xi\ne1$ the Hamiltonian has a Jordan block, which an operator Hermitian with respect to an indefinite product may have. All six states still have momentum $\mathbf k$, but they are not all energy eigenstates; what holds for each of them is that $(H-\kappa)^2$ annihilates it. Expanding $A_\mu$ in pure plane waves for $\xi\neq1$ is a mistake: it solves $\Box A_\mu=0$, which by (7) forces $b=0$.

### The cohomology on one-particle states

A state is closed if $Q|\psi\rangle=0$ and exact if $|\psi\rangle=Q|\chi\rangle$. Since $Q^2=0$, exact states are closed, and the cohomology is the quotient $\ker Q/\operatorname{im}Q$. Because $Q$ in (25) conserves the number of quanta in each $\mathbf k$, the quotient can be formed within the six-dimensional space.

The inner products are the brackets, $\langle0|z_jz_l^\dagger|0\rangle=[z_j,z_l^\dagger\}$. In the order given above the Gram matrix is block diagonal,

$$G=\begin{pmatrix}1&0\\0&1\end{pmatrix}\oplus\begin{pmatrix}0&-1\\-1&0\end{pmatrix}\oplus\begin{pmatrix}0&i\\-i&0\end{pmatrix},\tag{29}$$

and each of the last two blocks has eigenvalues $+1$ and $-1$. The signature is four positive and two negative directions, and each of the four states $\tilde a^\dagger,b^\dagger,c^\dagger,\bar c^{\,\dagger}$ has zero norm.

The annihilator $b$ in (25) has a non-zero bracket only with $\tilde a^\dagger$, and $c$ only with $\bar c^{\,\dagger}$:

$$Q\,\tilde a^\dagger|0\rangle=i\kappa\,c^\dagger[b,\tilde a^\dagger]|0\rangle=-i\kappa\,c^\dagger|0\rangle,\qquad Q\,\bar c^{\,\dagger}|0\rangle=-i\kappa\,b^\dagger\{c,\bar c^{\,\dagger}\}|0\rangle=\kappa\,b^\dagger|0\rangle,\tag{30}$$

and $Q$ annihilates $a_1^\dagger,a_2^\dagger,b^\dagger,c^\dagger$ on the vacuum. For a general state with components $v_1,v_2,v_{\tilde a},v_b,v_c,v_{\bar c}$,

$$Q|\psi\rangle=\big(-i\kappa\,v_{\tilde a}\,c^\dagger+\kappa\,v_{\bar c}\,b^\dagger\big)|0\rangle .\tag{31}$$

The states $c^\dagger|0\rangle$ and $b^\dagger|0\rangle$ are linearly independent, since $G$ is invertible, and $\kappa\ne0$. Hence $|\psi\rangle$ is closed exactly when $v_{\tilde a}=v_{\bar c}=0$, and the image is all of the span of $b^\dagger$ and $c^\dagger$:

$$\ker Q=\mathrm{span}\{a_1^\dagger,a_2^\dagger,b^\dagger,c^\dagger\}|0\rangle,\qquad\operatorname{im}Q=\mathrm{span}\{b^\dagger,c^\dagger\}|0\rangle,\qquad\frac{\ker Q}{\operatorname{im}Q}\cong\mathrm{span}\{a_1^\dagger,a_2^\dagger\}|0\rangle .\tag{32}$$

Sorted by ghost number: at $-1$ the only state, $\bar c^{\,\dagger}|0\rangle$, is not closed; at $+1$ the only state, $c^\dagger|0\rangle$, is exact; at $0$ three states are closed and one of them, $b^\dagger|0\rangle$, is exact. The cohomology is two-dimensional and lies at ghost number zero.

The inner product descends to the quotient. If $|\psi\rangle$ is closed, $\langle Q\chi|\psi\rangle=\langle\chi|Q\psi\rangle=0$, so adding exact states changes no inner product among closed states. On representatives $v_1a_1^\dagger+v_2a_2^\dagger$ the norm is $|v_1|^2+|v_2|^2$, which is positive. The two negative directions of (29) need a component along $\tilde a^\dagger$ or $\bar c^{\,\dagger}$ and are removed by closure; the two null directions that survive closure are removed by the quotient. Both steps are needed. The condition $Q|\psi\rangle=0$ alone leaves four states, or three if ghosts are excluded by hand, and the positive semidefinite product on them is not yet that of a Hilbert space. On a state containing no ghost quanta, (25) gives $Q|\psi\rangle=i\sum\kappa\,c^\dagger b|\psi\rangle$, so closure means $b_{\mathbf k}|\psi\rangle=0$ for every $\mathbf k$: the positive-frequency part of $B$ annihilates the state. For $\xi\neq0$ this is the Gupta-Bleuler condition on $\partial\cdot A=-\xi B$, and for $\xi=0$, where $\partial\cdot A$ vanishes as an operator, it remains meaningful.

The Jordan term in (28) acts only on a state that is not closed and produces an exact state. On the cohomology $H$ is therefore $\kappa$ times the identity for every $\xi$, and the energy is $c_0\kappa=\omega$.

To identify the spin content, rotate by an angle $\theta$ about $\mathbf n$ with $U=e^{-i\theta\Lambda}$, where $\Lambda$ is the helicity. The rotation leaves $\mathbf k$ fixed. The operators $b$ and $\tilde a$ are built in (23) from scalars and from components along $\mathbf n$, and $c$ and $\bar c$ come from scalar fields, so all four are invariant, and so is $Q$; hence $\Lambda$ acts on the quotient. The operator $a^\dagger_\lambda$ is linear in $\boldsymbol\epsilon_\lambda$ and turns with it: $\boldsymbol\epsilon_1\to\boldsymbol\epsilon_1+\theta\boldsymbol\epsilon_2$, $\boldsymbol\epsilon_2\to\boldsymbol\epsilon_2-\theta\boldsymbol\epsilon_1$ to first order. Thus $-i\Lambda a_1^\dagger|0\rangle=a_2^\dagger|0\rangle$ and $-i\Lambda a_2^\dagger|0\rangle=-a_1^\dagger|0\rangle$, which gives

$$\Lambda\,(a_1^\dagger\pm ia_2^\dagger)|0\rangle=(ia_2^\dagger\pm a_1^\dagger)|0\rangle=\pm(a_1^\dagger\pm ia_2^\dagger)|0\rangle .\tag{33}$$

The two classes are the photons of helicity $+1$ and $-1$. On $\ker Q$ the helicities are $+1,-1,0,0$, and both zeros belong to $\operatorname{im}Q$.

In the Feynman gauge $\xi=1$ the result takes a covariant form. There (20) is a sum of plane waves $\alpha_\mu u$ with $\alpha_\mu=\sum_\lambda\epsilon_{\lambda\mu}a_\lambda-ik_\mu\tilde a/\kappa-i\bar k_\mu b/2\kappa$, and (24) gives

$$[\alpha_\mu,\alpha_\nu^\dagger]=\sum_\lambda\epsilon_{\lambda\mu}\epsilon_{\lambda\nu}-\frac{k_\mu\bar k_\nu+\bar k_\mu k_\nu}{2\kappa^2}=-g_{\mu\nu},\tag{34}$$

the last step being checked by contracting both sides with each of the four basis vectors. A state $e^\mu\alpha_\mu^\dagger|0\rangle$ has $v_{\tilde a}=i\,k\cdot e/\kappa$, so by (31) $Q\,e^\mu\alpha^\dagger_\mu|0\rangle=(k\cdot e)\,c^\dagger|0\rangle$. It is closed if and only if $k\cdot e=0$. It is exact if and only if in addition $\epsilon_\lambda\cdot e=0$, which leaves $e^\mu\propto k^\mu$; explicitly $k^\mu\alpha^\dagger_\mu|0\rangle=i\kappa b^\dagger|0\rangle=Q\,(i\bar c^{\,\dagger}|0\rangle)$. The cohomology is the space of polarization vectors with $k\cdot e=0$ modulo $e\to e+\text{const}\cdot k$. This description is Lorentz covariant, while the representatives with $e^0=0$ are not: a boost with velocity $\boldsymbol\beta$ gives $e'^0=-\gamma\,\boldsymbol\beta\cdot\mathbf e$, and whenever this is non-zero a multiple of $k^\mu$, an exact state, must be subtracted to restore the form.

For each $\mathbf k\neq0$ and every $\xi$, the one-particle cohomology has been shown to consist of the two photon states of helicity $+1$ and $-1$, with positive norm and energy $\omega$. It remains to extend the result to all particle numbers, state where it does not apply, and use it for emission by a conserved current, with a numerical example.
